# Exciton bound to a neutral donor, scaled from positronium hydride: verification in Python

```python
"""
Result under test: a neutral-donor exciton (fixed donor ion, two electrons in a
spin singlet, one hole, equal isotropic masses) is bound against
neutral donor + free exciton by about 0.078 donor Rydbergs.
Scaled units: length a* = eps a0 m0/m*, energy Ha* = Ha (m*/m0)/eps^2 = 2 Ry_D.
Basis: exp(-1/2 sum_k c_k d_k^2), symmetrized in the electrons, where d_k are the
distances (e1-donor, e2-donor, hole-donor, e1-e2, e1-hole, e2-hole).
sigma = electron mass / hole mass.  The optional central cell is an attraction
-U exp(-r^2/(2 b^2)) acting on each electron, with b = CORE_RANGE in a*.
All variational localization energies are lower bounds within the model.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq, minimize

CORE_RANGE = 0.2
CHARGE_PRODUCTS = (-1, -1, 1, 1, -1, -1)
ORDERS = ([0, 1, 2, 3, 4, 5], [1, 0, 2, 3, 5, 4])   # identity, electron exchange
rng = np.random.default_rng(7)


def quadratic_form(c):
    return (c[0] + c[3] + c[4], c[1] + c[3] + c[5], c[2] + c[4] + c[5],
            -c[3], -c[4], -c[5])


def determinant(q):
    q11, q22, q33, q12, q13, q23 = q
    return (q11 * (q22 * q33 - q23**2) - q12 * (q12 * q33 - q13 * q23)
            + q13 * (q12 * q23 - q13 * q22))


def elements(a, b, inv_me=1.0, inv_mh=1.0, coupling=1.0, core=0.0):
    """Overlap and Hamiltonian elements <a|(1+exchange)|b>, broadcast over a, b."""
    overlap, hamiltonian = 0.0, 0.0
    det_a = determinant(quadratic_form(a))
    for order in ORDERS:
        bo = b[order]
        qb = quadratic_form(bo)
        q = quadratic_form(a + bo)
        q11, q22, q33, q12, q13, q23 = q
        det = determinant(q)
        g11 = (q22 * q33 - q23**2) / det
        g22 = (q11 * q33 - q13**2) / det
        g33 = (q11 * q22 - q12**2) / det
        g12 = (q13 * q23 - q12 * q33) / det
        g13 = (q12 * q23 - q13 * q22) / det
        g23 = (q12 * q13 - q11 * q23) / det
        s = (8 * np.sqrt(det_a * determinant(qb)) / det)**1.5
        b11, b22, b33, b12, b13, b23 = qb
        local = 0.0
        for mass, diag, (x, y, z) in ((inv_me, b11, (b11, b12, b13)),
                                      (inv_me, b22, (b12, b22, b23)),
                                      (inv_mh, b33, (b13, b23, b33))):
            bgb = (x * x * g11 + y * y * g22 + z * z * g33
                   + 2 * (x * y * g12 + x * z * g13 + y * z * g23))
            local = local + 1.5 * mass * (diag - bgb)
        variances = (g11, g22, g33, g11 + g22 - 2 * g12,
                     g11 + g33 - 2 * g13, g22 + g33 - 2 * g23)
        if coupling != 0.0:
            for sign, var in zip(CHARGE_PRODUCTS, variances):
                local = local + coupling * sign * np.sqrt(2 / (np.pi * var))
        if core != 0.0:
            for var in (g11, g22):
                local = local - core * (1 + var / CORE_RANGE**2)**-1.5
        overlap = overlap + s
        hamiltonian = hamiltonian + s * local
    return overlap, hamiltonian


def full_matrices(basis, **model):
    s, h = elements(basis[:, :, None], basis[:, None, :], **model)
    return 0.5 * (s + s.T), 0.5 * (h + h.T)


def ground(basis, **model):
    s, h = full_matrices(basis, **model)
    values, vectors = eigh(h, s, subset_by_index=[0, 0])
    return values[0], vectors[:, 0]


def random_functions(count):
    low = np.log([0.1, 0.1, 0.5, 0.3, 0.3, 0.3])[:, None]
    distances = np.exp(low + (np.log(30.0) - low) * rng.random((6, count)))
    return distances**-2


def mutations(parent, count):
    width = 10**rng.uniform(-1.3, 0.2, count)
    mask = rng.random((6, count)) < 0.6
    trial = parent[:, None] * np.exp(width * rng.normal(size=(6, count)) * mask)
    trial[:, 0] = parent
    return np.clip(trial, 1e-3, 400.0)


def choose(trial, rest, values, vectors, model):
    """Trial function giving the lowest ground energy when added to rest."""
    s, h = elements(rest[:, :, None], trial[:, None, :], **model)
    s_self, h_self = elements(trial, trial, **model)
    s, h = vectors.T @ s, vectors.T @ h
    ev = values[:, None]
    norm = s_self - (s * s).sum(0)
    usable = norm > 1e-5 * s_self
    norm = np.where(usable, norm, 1.0)
    link2 = (h - ev * s)**2 / norm
    diag = (h_self - 2 * (s * h).sum(0) + (ev * s * s).sum(0)) / norm
    e0 = values[0]
    energy = 0.5 * (diag + e0) - np.sqrt(0.25 * (diag - e0)**2 + link2[0]) - 1e-10
    for _ in range(5):
        gap = ev - energy
        g = diag - energy - (link2 / gap).sum(0)
        slope = -1 - (link2 / gap**2).sum(0)
        energy = np.minimum(energy - g / slope, e0 - 1e-12)
    return trial[:, np.argmin(np.where(usable, energy, np.inf))]


def grow(size):
    basis = np.array([[1.2, 3.0, 5.0, 8.0, 8.0, 3.0]]).T**-2.0
    while basis.shape[1] < size:
        s, h = full_matrices(basis)
        values, vectors = eigh(h, s)
        new = choose(random_functions(80), basis, values, vectors, {})
        basis = np.column_stack([basis, new])
    return basis


def sweep(basis, **model):
    """Replace each function in turn by a better one, if one is found."""
    basis = basis.copy()
    s, h = full_matrices(basis, **model)
    size = basis.shape[1]
    for k in range(size):
        keep = np.delete(np.arange(size), k)
        values, vectors = eigh(h[np.ix_(keep, keep)], s[np.ix_(keep, keep)])
        rest = basis[:, keep]
        trial = np.column_stack([mutations(basis[:, k], 32), random_functions(8)])
        best = choose(trial, rest, values, vectors, model)
        best = choose(mutations(best, 40), rest, values, vectors, model)
        basis[:, k] = best
        s_row, h_row = elements(basis, best[:, None], **model)
        s[k, :], s[:, k] = s_row, s_row
        h[k, :], h[:, k] = h_row, h_row
    return basis


def radial_ground(hbar2_over_m, coulomb, radius, core=0.0):
    """Finite-difference 1s energy; also returns the grid and u(r)^2 weights."""
    r = np.arange(1, 2501) * (20 * radius / 2500)
    step = r[0]
    potential = -coulomb / r - core * np.exp(-r**2 / (2 * CORE_RANGE**2))
    value, vector = eigh_tridiagonal(hbar2_over_m / step**2 + potential,
                                     np.full(r.size - 1, -hbar2_over_m / (2 * step**2)),
                                     select='i', select_range=(0, 0))
    return value[0], r, vector[:, 0]**2


# --- matrix elements against Monte Carlo integration of the definition ---
fa = np.array([1.5, 2.5, 4.0, 5.0, 3.0, 4.0])**-2.0
fb = np.array([2.0, 1.8, 3.5, 4.0, 4.0, 2.5])**-2.0
test_model = dict(inv_me=1.0, inv_mh=0.5, coupling=1.0, core=0.7)
PAIRS = ((0, 1), (0, 2), (1, 2))


def squared_distances(x):
    return [(x[:, i]**2).sum(1) for i in range(3)] + \
           [((x[:, i] - x[:, j])**2).sum(1) for i, j in PAIRS]


def symmetrized(x):
    d2 = squared_distances(x)
    return sum(np.exp(-0.5 * sum(c * d for c, d in zip(fb[o], d2))) for o in ORDERS)


qa = quadratic_form(fa)
matrix_a = np.array([[qa[0], qa[3], qa[4]], [qa[3], qa[1], qa[5]], [qa[4], qa[5], qa[2]]])
root = np.linalg.cholesky(np.linalg.inv(2 * matrix_a))
x = np.einsum('ij,njc->nic', root, rng.normal(size=(100000, 3, 3)))
d2 = squared_distances(x)
phi_a = np.exp(-0.5 * sum(c * d for c, d in zip(fa, d2)))
phi_b = symmetrized(x)
h_phi = phi_b * sum(q / np.sqrt(d) for q, d in zip(CHARGE_PRODUCTS, d2))
h_phi -= 0.7 * phi_b * sum(np.exp(-d / (2 * CORE_RANGE**2)) for d in d2[:2])
for particle, inverse_mass in enumerate((1.0, 1.0, 0.5)):
    for axis in range(3):
        shift = np.zeros((1, 3, 3))
        shift[0, particle, axis] = 1e-3
        second = (symmetrized(x + shift) + symmetrized(x - shift) - 2 * phi_b) / 1e-6
        h_phi -= 0.5 * inverse_mass * second
rescale = (determinant(quadratic_form(fb)) / determinant(qa))**0.75
for sample, formula in zip((phi_b / phi_a, h_phi / phi_a),
                           elements(fa, fb, **test_model)):
    mean = sample.mean() * rescale
    error = sample.std() / np.sqrt(sample.size) * rescale
    assert error < 0.02 and abs(mean - formula) < 5 * error

# --- equal-mass complex in scaled units ---
basis = grow(100)
history = [ground(basis)[0]]
for _ in range(6):
    basis = sweep(basis)
    history.append(ground(basis)[0])
energy, vector = ground(basis)
kinetic = vector @ full_matrices(basis, coupling=0.0)[1] @ vector
virial = (energy - kinetic) / kinetic
factor = -2 * energy - 1.5
assert abs(virial + 2) < 3e-3
assert abs(history[-1] - history[-2]) < 2e-4
assert abs(factor - 0.078) < 1e-3

# --- unequal masses ---
basis_heavy = sweep(basis, inv_mh=0.5)


def mass_factor(sigma, bases=(basis, basis_heavy)):
    lowest = min(ground(f, inv_mh=sigma)[0] for f in bases)
    return -2 * lowest - 1 - 1 / (1 + sigma)


gain_heavy = mass_factor(0.5) - mass_factor(0.5, (basis,))
assert 0 <= gain_heavy < 0.004
sigmas = (2.0, 1.0, 0.7, 0.5)
mass_table = [mass_factor(s) for s in sigmas]
assert np.all(np.diff(mass_table) > 0)
sigma_haynes = brentq(lambda s: mass_factor(s) - 0.1, 0.1, 1.0, xtol=1e-4)

# --- example in engineering units ---
mass, eps = 0.30, 11.7
hartree = sc.value('Hartree energy in eV') * 1e3
bohr = sc.value('Bohr radius') * 1e9
rydberg = 0.5 * hartree * mass / eps**2
radius = bohr * eps / mass
localization = factor * rydberg
hbar2_m0 = sc.hbar**2 / sc.m_e / sc.e * 1e18 * 1e3            # meV nm^2
coulomb = sc.e / (4 * np.pi * sc.epsilon_0 * eps) * 1e9 * 1e3   # meV nm
donor = radial_ground(hbar2_m0 / mass, coulomb, radius)[0]
exciton = radial_ground(2 * hbar2_m0 / mass, coulomb, 2 * radius)[0]
complex_energy = hartree * ground(basis * (mass / eps)**2, inv_me=1 / mass,
                                  inv_mh=1 / mass, coupling=1 / eps)[0]
direct = donor + exciton - complex_energy
assert abs(donor / rydberg + 1) < 5e-4 and abs(exciton / rydberg + 0.5) < 5e-4
assert abs(direct - localization) < 0.01

# --- central cell: first-order slope, then a finite well ---
donor0, r, weight = radial_ground(1.0, 1.0, 1.0)
well_donor = weight @ np.exp(-r**2 / (2 * CORE_RANGE**2))
well_matrix = full_matrices(basis)[1] - full_matrices(basis, core=1.0)[1]
well_complex = vector @ well_matrix @ vector
slope = well_complex / well_donor - 1
donor_shift = donor0 - radial_ground(1.0, 1.0, 1.0, core=0.5)[0]
complex_shift = energy - ground(basis, core=0.5)[0]
slope_finite = complex_shift / donor_shift - 1
assert abs(slope_finite - slope) < 0.03 and 0.05 < slope < 0.2

deep_donor = 45.0
target = -0.5 * deep_donor / rydberg
depth = brentq(lambda u: radial_ground(1.0, 1.0, 1.0, core=u)[0] - target, 0.0, 60.0)
basis_core = basis
core_history = [ground(basis, core=depth)[0]]
for _ in range(2):
    basis_core = sweep(basis_core, core=depth)
    core_history.append(ground(basis_core, core=depth)[0])
core_localizations = [2 * rydberg * (target - 0.25 - e) for e in core_history]
linear_estimate = localization + slope * (deep_donor - rydberg)
assert core_localizations[-1] > localization

# --- anisotropic donor, variational with an ellipsoidal exponential ---
nodes, weights = np.polynomial.legendre.leggauss(60)
nodes, weights = 0.5 * (nodes + 1), 0.5 * weights


def ellipsoid_donor(m_long, m_trans):
    def value(logs):
        a, b = np.exp(logs)
        attraction = weights @ (1 / np.sqrt(a**2 * (1 - nodes**2) + b**2 * nodes**2))
        return hartree * (1 / (3 * m_trans * a**2) + 1 / (6 * m_long * b**2)
                          - attraction / eps)
    result = minimize(value, np.log([50.0, 30.0]), method='Nelder-Mead',
                      options=dict(xatol=1e-7, fatol=1e-9))
    return -result.fun


assert abs(ellipsoid_donor(mass, mass) - rydberg) < 1e-4
m_long, m_trans = 0.92, 0.19
anisotropic = ellipsoid_donor(m_long, m_trans)
field = localization * 1e-3 / (radius * 1e-7) / 1e3
spacing = (3 / (4 * np.pi * 1e16))**(1 / 3) * 1e7

print(f"Basis functions: {basis.shape[1]}")
print(f"Complex energy before refinement: {history[0]:.5f} Ha*")
print(f"Complex energy, next-to-last sweep: {history[-2]:.5f} Ha*")
print(f"Complex energy, final: {energy:.5f} Ha*")
print(f"Kinetic energy: {kinetic:.5f} Ha*")
print(f"Virial ratio V/T: {virial:.5f}")
print(f"Binding against donor + exciton: {-energy - 0.75:.5f} Ha*")
print(f"Localization factor, equal masses: {factor:.4f} Ry_D")
print(f"Factor divided by Haynes's 0.1: {factor / 0.1:.3f}")
for s, f in zip(sigmas, mass_table):
    print(f"Factor at m_e/m_h = {s:.1f}: {f:.4f} Ry_D")
print(f"Gain from re-optimizing at m_e/m_h = 0.5: {gain_heavy:.5f} Ry_D")
print(f"m_e/m_h where computed factor is 0.1: {sigma_haynes:.2f}")
print(f"Example mass: {mass:.2f} m0; permittivity: {eps:.1f}")
print(f"Scaled Bohr radius a*: {radius:.3f} nm")
print(f"Donor Rydberg: {rydberg:.2f} meV")
print(f"Free-exciton binding: {rydberg / 2:.2f} meV")
print(f"Localization energy, scaled: {localization:.3f} meV")
print(f"Localization energy, direct in physical units: {direct:.3f} meV")
print(f"Haynes's factor times donor Rydberg: {0.1 * rydberg:.3f} meV")
print(f"Central-cell range: {CORE_RANGE:.2f} a* = {CORE_RANGE * radius:.3f} nm")
print(f"Well expectation, donor: {well_donor:.5f}")
print(f"Well expectation, complex (two electrons): {well_complex:.5f}")
print(f"First-order slope dE_loc/dE_D: {slope:.3f}")
print(f"Slope from a small finite well: {slope_finite:.3f}")
print(f"Rough deeper donor, input: {deep_donor:.1f} meV")
print(f"Fitted well depth: {depth:.3f} Ha* = {depth * 2 * rydberg:.1f} meV")
print(f"Deep donor E_loc, linear estimate: {linear_estimate:.2f} meV")
for n, value in enumerate(core_localizations):
    print(f"Deep donor E_loc, full well, {n} sweeps: {value:.2f} meV")
print(f"Deep donor ratio E_loc/E_D: {core_localizations[-1] / deep_donor:.4f}")
print(f"Pure scaling applied to 45 meV: {factor * deep_donor:.2f} meV")
print(f"Haynes's factor applied to 45 meV: {0.1 * deep_donor:.2f} meV")
print(f"Rough Si masses: {m_long:.2f}, {m_trans:.2f} m0 (long., trans.)")
print(f"Anisotropic variational donor depth: {anisotropic:.2f} meV")
for temperature in (4.2, 20.0, 77.0):
    print(f"kT at {temperature:.1f} K: {sc.k * temperature / sc.e * 1e3:.3f} meV")
print(f"Field scale E_loc/(e a*): {field:.1f} kV/cm")
print(f"Donor sphere radius at 1e16 cm^-3: {spacing:.1f} nm")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Basis functions: 100
Complex energy before refinement: -0.78688 Ha*
Complex energy, next-to-last sweep: -0.78889 Ha*
Complex energy, final: -0.78892 Ha*
Kinetic energy: 0.78864 Ha*
Virial ratio V/T: -2.00036
Binding against donor + exciton: 0.03892 Ha*
Localization factor, equal masses: 0.0778 Ry_D
Factor divided by Haynes's 0.1: 0.778
Factor at m_e/m_h = 2.0: 0.0619 Ry_D
Factor at m_e/m_h = 1.0: 0.0778 Ry_D
Factor at m_e/m_h = 0.7: 0.0871 Ry_D
Factor at m_e/m_h = 0.5: 0.1001 Ry_D
Gain from re-optimizing at m_e/m_h = 0.5: 0.00291 Ry_D
m_e/m_h where computed factor is 0.1: 0.50
Example mass: 0.30 m0; permittivity: 11.7
Scaled Bohr radius a*: 2.064 nm
Donor Rydberg: 29.82 meV
Free-exciton binding: 14.91 meV
Localization energy, scaled: 2.321 meV
Localization energy, direct in physical units: 2.322 meV
Haynes's factor times donor Rydberg: 2.982 meV
Central-cell range: 0.20 a* = 0.413 nm
Well expectation, donor: 0.02193
Well expectation, complex (two electrons): 0.02468
First-order slope dE_loc/dE_D: 0.125
Slope from a small finite well: 0.126
Rough deeper donor, input: 45.0 meV
Fitted well depth: 6.509 Ha* = 388.2 meV
Deep donor E_loc, linear estimate: 4.22 meV
Deep donor E_loc, full well, 0 sweeps: 4.54 meV
Deep donor E_loc, full well, 1 sweeps: 4.71 meV
Deep donor E_loc, full well, 2 sweeps: 4.73 meV
Deep donor ratio E_loc/E_D: 0.1051
Pure scaling applied to 45 meV: 3.50 meV
Haynes's factor applied to 45 meV: 4.50 meV
Rough Si masses: 0.92, 0.19 m0 (long., trans.)
Anisotropic variational donor depth: 29.61 meV
kT at 4.2 K: 0.362 meV
kT at 20.0 K: 1.723 meV
kT at 77.0 K: 6.635 meV
Field scale E_loc/(e a*): 11.2 kV/cm
Donor sphere radius at 1e16 cm^-3: 28.8 nm
ALL CHECKS PASSED
```
